# Estimating the EXAFS Amplitude Factor from Relaxed Orbitals: Fluoride in LiF

## Problem

A fluoride ion in LiF, with configuration \(1s^22s^22p^6\), absorbs an x-ray photon and loses a spin-up \(1s\) electron. The nine electrons left behind are called passive. Their relaxation around the hole reduces the EXAFS amplitude by a factor \(S_0^2\).

Use Hartree atomic units and nonrelativistic Hartree–Fock theory. Represent the crystal by a spherical shell of charge \(+1\) centred on the nucleus, with a radius chosen to reproduce the Madelung potential at the fluoride site. Take the rounded Li–F distance \(d=3.8\) bohr. Keep the shell unchanged when the hole is made.

1. Show how \(S_0^2\) arises as a squared overlap, and state what must be neglected.
2. Reduce this overlap to radial integrals.
3. Set up the radial self-consistent equations.
4. Estimate \(S_0^2\) by hand with Slater screening. Each other electron of the \(n=2\) shell screens an outer electron by 0.35, and each \(1s\) electron screens it by 0.85. One \(1s\) electron screens the other by 0.30.
5. Evaluate \(S_0^2\) with self-consistent orbitals.
6. Estimate the mean excitation energy of the weight missing from the relaxed channel.

## Solution

### 1. The amplitude factor

Let \(|\Phi_N\rangle\) be the ground determinant and \(|\Phi\rangle=a_{1s\uparrow}|\Phi_N\rangle\) the frozen state of the passive electrons. A final state is \(a_k^\dagger|\Phi'_n\rangle\), where \(k\) labels the photoelectron and \(\Phi'_n\) is a nine-electron state. With the dipole operator \(D=\sum_{pq}d_{pq}a_p^\dagger a_q\), the anticommutation rules give

\[
a_kD=Da_k+\sum_q d_{kq}a_q .
\]

For a fast photoelectron, neglect its overlap with the occupied ground orbitals, so that \(a_k|\Phi_N\rangle=0\). The amplitude becomes

\[
\langle\Phi'_n|a_kD|\Phi_N\rangle
=\sum_q d_{kq}\langle\Phi'_n|a_q|\Phi_N\rangle
\simeq d_{k,1s}\langle\Phi'_n|\Phi\rangle .
\]

The last step drops the replacement terms \(q\ne1s\uparrow\), in which the dipole operator removes another electron. They require the core-hole state to overlap a state with its hole in a different orbital.

Channel \(n\) therefore has weight \(w_n=|\langle\Phi'_n|\Phi\rangle|^2\). If the \(\Phi'_n\) form a complete orthonormal set, \(\sum_nw_n=\langle\Phi|\Phi\rangle=1\).

Let \(\Delta_n\) be the excitation energy of channel \(n\) above the relaxed state \(n=0\). For an atomic background that varies slowly over these energies, the normalized fine structure is

\[
\chi(E)\simeq\sum_nw_n\chi_1(E-\Delta_n),
\]

where \(\chi_1\) is the one-electron signal. Assuming that the satellite signals cancel one another leaves \(\chi\simeq S_0^2\chi_1\), with \(S_0^2=w_0\).

This cancellation has a limited range. For \(\Delta_n\ll k^2/2\), the satellite wave number is \(k_n=\sqrt{k^2-2\Delta_n}\simeq k-\Delta_n/k\). Its signal from a neighbour at distance \(d\) is shifted in phase by \(2d\Delta_n/k\). Cancellation needs a broad spread of these shifts, which shrinks as \(k\) grows, whereas the sudden approximation needs a fast photoelectron. For the present ion the cancellation is only partial: adding the single excitations of section 6 with their path phases \(2d(k_n-k)\) gives an effective amplitude between about 0.67 and 0.78 for \(k=3\) to 8 bohr\(^{-1}\), so a constant \(S_0^2\) is itself an approximation at that level.

### 2. Reduction to radial overlaps

Write \(\Phi'=\Phi'_0\). For determinants of \(M\) orthonormal spin orbitals, the normalization contributes \(1/M!\), and the double sum over permutations contains \(M!\) equal copies of one signed sum. Hence

\[
\langle\Phi'|\Phi\rangle=\det\langle\varphi'_i|\varphi_j\rangle .
\]

Orbitals with different spin, \(l\) or \(m\) are orthogonal. Write each orbital as \(P(r)Y_{lm}/r\), so that \(\langle2p'|2p\rangle=\int_0^\infty P'_{2p}P_{2p}\,dr\). This integral occurs for three values of \(m\) in each spin. Squaring the determinant gives

\[
S_0^2=\langle2s'_\uparrow|2s\rangle^2D_\downarrow^2
\langle2p'_\uparrow|2p\rangle^6
\langle2p'_\downarrow|2p\rangle^6,
\]

\[
D_\downarrow=
\langle1s'_\downarrow|1s\rangle\langle2s'_\downarrow|2s\rangle
-\langle1s'_\downarrow|2s\rangle\langle2s'_\downarrow|1s\rangle .
\]

Dropping the second term of \(D_\downarrow\) gives the product of diagonal overlaps.

### 3. Radial self-consistent equations

The Madelung constant for this lattice is

\[
\alpha=\sum_{(i,j,k)\ne0}\frac{(-1)^{i+j+k+1}}{\sqrt{i^2+j^2+k^2}}=1.747565,
\]

summed over expanding cubes made neutral by weighting ions on faces, edges and corners by \(\tfrac12\), \(\tfrac14\) and \(\tfrac18\). An electron at the fluoride site has energy \(-\alpha/d\) in the field of the other ions. Inside the shell its energy is \(-1/R\), so

\[
R=\frac d\alpha=\frac{3.8}{1.747565}=2.1745\ \text{bohr}.
\]

At any radius the shell energy is \(-1/\max(r,R)\).

Each occupied subshell of given spin is full in \(m\), so its density is spherical. For exchange with a full subshell \(l'\), use

\[
\sum_{m'}Y_{l'm'}(1)Y^*_{l'm'}(2)=\frac{2l'+1}{4\pi}P_{l'}(\cos\gamma),
\qquad
\frac1{r_{12}}=\sum_k\frac{r_<^k}{r_>^{k+1}}P_k(\cos\gamma).
\]

Here \(P_k(\cos\gamma)\) is a Legendre polynomial. Integrating \(P_L(\cos\gamma)Y_{lm}(2)\) over the angles of electron 2 gives \(\delta_{Ll}\,4\pi Y_{lm}(1)/(2l+1)\). The exchange coefficient is therefore

\[
A^k_{ll'}=\frac{2l'+1}{2l+1}\,
\bigl[\text{coefficient of }P_l\text{ in }P_{l'}P_k\bigr].
\]

From \(P_1P_1=\tfrac13P_0+\tfrac23P_2\) and \(P_1P_2=\tfrac25P_1+\tfrac35P_3\), the nonzero values are

\[
A^0_{00}=1,\quad A^1_{01}=1,\quad A^1_{10}=\tfrac13,\quad
A^0_{11}=1,\quad A^2_{11}=\tfrac25 .
\]

Define \(Y^k[f,g](r)=\int_0^\infty (r_<^k/r_>^{k+1})f(r')g(r')\,dr'\), where \(r_<\) and \(r_>\) are the smaller and larger of \(r,r'\). Let \(\rho(r)=\sum_{\sigma n'l'}(2l'+1)P_{\sigma n'l'}^2\) over occupied subshells, and let \(Y^0[\rho]\) denote \(\int\rho(r')/r_>\,dr'\). For spin \(\sigma\),

\[
\begin{aligned}
&\left[-\frac12\frac{d^2}{dr^2}+\frac{l(l+1)}{2r^2}-\frac Zr
-\frac1{\max(r,R)}+Y^0[\rho]\right]P_{\sigma nl}\\
&\quad-\sum_{n'l'}\sum_kA^k_{ll'}\,
Y^k[P_{\sigma n'l'},P_{\sigma nl}]\,P_{\sigma n'l'}
=\varepsilon_{\sigma nl}P_{\sigma nl}.
\end{aligned}
\]

Exchange runs over occupied subshells of the same spin.

In the hole state, \(1s'_\uparrow\) is left empty. It and \(2s'_\uparrow\) are eigenfunctions of the same Fock operator, so they are orthogonal and their Fock matrix element vanishes. The energy is then stationary without an added orthogonality constraint.

The equations can be solved with functions \(f_i=r^{l+1}e^{-\zeta_i r}\). Their overlaps and kinetic matrix elements follow from

\[
S_{ij}=\frac{(2l+2)!}{(\zeta_i+\zeta_j)^{2l+3}},\qquad
\left\langle f_i\left|\frac1r\right|f_j\right\rangle
=\frac{\zeta_i+\zeta_j}{2l+2}S_{ij},
\]

\[
T f_j=\left[\frac{(l+1)\zeta_j}{r}-\frac{\zeta_j^2}{2}\right]f_j,
\qquad
T_{ij}=\left[\frac{\zeta_j(\zeta_i+\zeta_j)}2-\frac{\zeta_j^2}{2}\right]S_{ij}
=\frac{\zeta_i\zeta_j}{2}S_{ij}.
\]

Here \(T\) includes the centrifugal term. One diagonalizes the Fock matrix with overlap \(S\), fills the prescribed orbitals, rebuilds the density and repeats until it stops changing.

### 4. Hand estimate

A normalized Slater function is \(P=Nr^ne^{-\zeta r}\), with \(N^2=(2\zeta)^{2n+1}/(2n)!\). For exponents \(\zeta,\zeta'\),

\[
\langle P'|P\rangle^2
=\left[\frac{NN'(2n)!}{(\zeta+\zeta')^{2n+1}}\right]^2
=\left[\frac{4\zeta\zeta'}{(\zeta+\zeta')^2}\right]^{2n+1}.
\]

Since \(\zeta=Z_{\rm eff}/n\), effective charges may replace exponents in this ratio. Before the hole, an outer electron has \(Z_{\rm eff}=9-7(0.35)-2(0.85)=4.85\). Afterwards it has \(5.70\). Thus

\[
\left[\frac{4(4.85)(5.70)}{(10.55)^2}\right]^5=0.96796 .
\]

For the remaining \(1s\) electron, the charge changes from 8.70 to 9.00 and the squared overlap is 0.99914. Multiplying the factors of all nine passive electrons gives

\[
S_0^2\simeq0.99914\,(0.96796)^8=0.770 .
\]

If \(Z'_{\rm eff}=(1+x)Z_{\rm eff}\), the bracket is \(1-x^2/(2+x)^2\). For small \(x\), the loss per electron is therefore \((2n+1)x^2/4\). At the present \(x=0.175\) this gives 0.038 against the exact 0.032. The loss vanishes without relaxation and, for a fixed change of charge, is larger when the initial effective charge is smaller.

### 5. Self-consistent result

The calculated overlaps are listed below. A larger basis moves them by up to \(3\times10^{-6}\) and leaves \(S_0^2=0.7629\) unchanged.

- \(\langle2s'_\uparrow|2s\rangle=0.996952\)
- \(D_\downarrow=0.991579\)
- \(\langle2p'_\uparrow|2p\rangle=0.984465\)
- \(\langle2p'_\downarrow|2p\rangle=0.974711\)

Consequently,

\[
\begin{aligned}
\text{s factor}&=(0.996952)^2(0.991579)^2=0.97724,\\
\text{p factor}&=(0.984465)^6(0.974711)^6=0.78065,\\
S_0^2&=0.97724\times0.78065=0.763 .
\end{aligned}
\]

Most of the reduction comes from the six \(2p\) electrons. Their mean radius falls from 1.204 bohr to 0.986 bohr for spin up and 0.932 bohr for spin down. The initial change in the Fock operator explains the order: a spin-down electron loses the full Coulomb repulsion of the missing \(1s_\uparrow\) electron, whereas a spin-up electron loses that repulsion minus exchange.

The diagonal product gives 0.7624 instead of 0.7629, so \(1s\)–\(2s\) mixing matters little here. The hand estimate is close partly through cancellation. It gives a 2p factor \((0.96796)^6=0.823\), which is too large compared with the self-consistent value, and an s factor \(0.99914(0.96796)^2=0.936\), which is too small.

The free ion gives \(S_0^2=0.727\). Outside \(R\), the shell potential rises relative to its constant interior value and confines the orbital tail; the ground-state mean \(2p\) radius is 1.204 bohr with the shell and 1.256 bohr without it. Changing \(d\) to 3.6 or 4.0 bohr gives 0.767 or 0.759. These variations do not measure the error of the shell model itself. The shell matches the lattice potential only at the site: the spherical average of the point-ion potential stays at \(-\alpha/d\) out to \(r=d\), whereas the shell potential already rises beyond \(R=2.17\) bohr. With the averaged point-ion potential in place of the shell, the mean \(2p\) radius is 1.230 bohr and \(S_0^2=0.747\), so the choice of crystal model shifts the result by about 0.02.

An independent Gaussian-basis calculation with full spin-orbital determinants reproduces the result. This checks the reduction and the numerical solution, but not the neglected correlation, relativity or polarization of neighbouring ions. The unrestricted hole state has \(\langle S^2\rangle=0.761\), against 0.75 for a pure doublet, so its spin contamination is small; a spin-restricted open-shell hole state gives \(S_0^2=0.767\). Within this model, \(S_0^2\) lies between 0.76 and 0.77. A fitted experimental amplitude can also absorb inelastic losses and errors in the fit.

### 6. Energy of the missing weight

Removing \(1s_\uparrow\) with all other orbitals frozen removes its one-electron energy and its Coulomb-minus-exchange interaction with the others. Their sum is \(\varepsilon_{1s}\), so

\[
\langle\Phi|H|\Phi\rangle=E_N-\varepsilon_{1s}
=-103.9969+26.2021=-77.7948\ \text{hartree}.
\]

The relaxed energy is \(-78.6589\) hartree, which gives

\[
E_{\rm relax}=-77.7948-(-78.6589)=0.8641\ \text{hartree}.
\]

For exact nine-electron eigenstates, \(\sum_nw_nE_n=\langle\Phi|H|\Phi\rangle\). Treat \(\Phi'\) as the eigenstate \(n=0\) and subtract its energy, using \(\sum_nw_n=1\):

\[
\sum_{n\ne0}w_n\Delta_n=E_{\rm relax},\qquad
\overline\Delta=\frac{E_{\rm relax}}{1-S_0^2}
=\frac{0.8641}{0.2371}=3.64\ \text{hartree}\approx99\ \text{eV}.
\]

This is a weighted mean over bound and continuum excitations, not the position of a particular satellite. The complete sum also contains states with the \(1s\) level refilled, whose contribution is not separated here. Because \(\Phi'\) is only an approximate eigenstate with energy \(E'\), \(H\) couples it to the double excitations contained in \(\Phi\), and here \(\langle\Phi'|H-E'|\Phi\rangle/\langle\Phi'|\Phi\rangle=0.0995\) hartree. Removing the two cross terms, the part of \(\Phi\) orthogonal to \(\Phi'\) has mean excitation energy \([0.8641-2(0.7629)(0.0995)]/0.2371=3.00\) hartree, or about 82 eV. \(\overline\Delta\) is therefore known only roughly, as 80 to 100 eV, and it is raised by a high-energy tail and by multiple excitations. Diagonalizing \(H\) among the single excitations of \(\Phi'\) in a finite basis shows that they carry 0.211 of the missing 0.237, with a median near 43 eV and half of their weight between about 28 and 67 eV. Most of the missing weight thus lies well below the mean.

## Table of computed values

```
Nuclear charge Z: 9
Rounded Li-F distance d: 3.8 bohr
Madelung constant, series: 1.747565
Madelung constant, cube sum: 1.747565
Shell radius R: 2.1745 bohr
Shell potential energy of electron at centre: -0.4599 hartree
F- in LiF, radial Hartree-Fock:
  overlap 2s up: 0.996952
  overlap 1s down: 0.999433
  overlap 2s down: 0.991833
  determinant 1s,2s down: 0.991579
  overlap 2p up: 0.984465
  overlap 2p down: 0.974711
  factor from s electrons: 0.97724
  factor from six 2p electrons: 0.78065
  S0^2, determinant: 0.7629
  S0^2, diagonal product only: 0.7624
  S0^2, Gaussian full determinant: 0.7629
  weight outside relaxed channel: 0.2371
  mean 2p radius, ground: 1.2042 bohr
  mean 2p radius, hole, up: 0.9862 bohr
  mean 2p radius, hole, down: 0.9319 bohr
  ground energy: -103.9969 hartree
  1s orbital energy: -26.2021 hartree
  frozen hole energy: -77.7948 hartree
  relaxed hole energy: -78.6589 hartree
  relaxation energy: 0.8641 hartree
  relaxation energy, converted: 23.51 eV
  mean satellite excitation estimate: 3.644 hartree
  same, converted: 99.2 eV
  spin expectation <S^2> with hole: 0.760587
  sum of spin-down s weights: 1.00000000
Comparisons:
  S0^2, free F-: 0.7266
  S0^2, free F-, Gaussian: 0.7266
  mean 2p radius, free F- ground: 1.2556 bohr
  S0^2 for d = 3.6 bohr: 0.7668
  S0^2 for d = 4.0 bohr: 0.7593
Hand estimate with Slater screening:
  outer effective charge before: 4.85
  outer effective charge after: 5.70
  squared overlap, one outer electron: 0.96796
  squared overlap, remaining 1s electron: 0.99914
  S0^2, hand estimate: 0.7700
```
